\section*{Photon-Assisted Tunnelling: The Tien–Gordon Current and Its Classical Limit}

\section{The drive as a phase}

\textbf{Q.} A tunnel contact carries a dc bias and a microwave voltage. I would insert the instantaneous voltage into the measured static curve and average over a cycle. Why would that fail?

\textbf{A.} It assumes that the current follows the voltage without memory. Tunnelling electrons exchange energy with the field in quanta $\hbar\omega$, and this matters when the static curve bends within the photon voltage $\delta=\hbar\omega/e$. Let the voltage raise the electron energies of electrode L relative to R by $eV(t)$, with $e>0$ and
\begin{equation}
V(t)=V_0+V_{ac}\cos\omega t,\qquad \alpha=\frac{eV_{ac}}{\hbar\omega}=\frac{V_{ac}}{\delta}.
\end{equation}
Positive $I$ means electrons passing from L to R. The Hamiltonian is
\begin{equation}
H(t)=H_0+eV(t)N_L+A+A^\dagger .
\end{equation}
Here $H_0$ describes the separate electrodes, with energies measured from their common chemical potential at zero bias. $N_L$ counts the electrons in L, and $A$ moves one electron from L to R.

\textbf{Q.} Does the microwave field not distort the states inside L?

\textbf{A.} I assume that the potential is uniform inside each electrode. It then multiplies $N_L$, which commutes with $H_0$ even if the electrons of L interact. The transformation $e^{-i\varphi(t)N_L}$ with
\begin{equation}
\varphi(t)=\frac e\hbar\int_0^tV(t')\,dt'=\frac{eV_0t}{\hbar}+\alpha\sin\omega t
\end{equation}
removes the drive from the electrodes. Since $A$ lowers $N_L$ by one,
\begin{equation}
e^{i\varphi N_L}Ae^{-i\varphi N_L}=e^{i\varphi(N_L^{\rm initial}-1)}Ae^{-i\varphi N_L^{\rm initial}}=Ae^{-i\varphi}.
\end{equation}
The drive survives as a phase on $A$, and as the opposite phase on $A^\dagger$. I also assume that the matrix elements of $A$ do not follow $V(t)$. They may depend on the unperturbed energies.

\section{From amplitudes to current}

\textbf{Q.} First show me the static current in this language.

\textbf{A.} Work to lowest order in tunnelling and let $i,f$ be many-body eigenstates of $H_0$. With constant $V$ the amplitude for a transfer is
\begin{equation}
c_f(t)=-\frac i\hbar A_{fi}\int_0^te^{i\Omega t'}dt',\qquad \hbar\Omega=E_f-E_i-eV .
\end{equation}
The squared integral is $\sin^2(\Omega t/2)/(\Omega/2)^2$, a peak of area $2\pi t$ in $\Omega$. At long times it acts as $2\pi t\,\delta(\Omega)=2\pi\hbar t\,\delta(\hbar\Omega)$. With stationary initial populations $p_i$, the forward rate is
\begin{equation}
\Gamma_\to(V)=\frac{2\pi}{\hbar}\sum_{if}p_i|A_{fi}|^2\delta(E_f-E_i-eV).
\end{equation}
The reverse rate $\Gamma_\leftarrow(V)$ contains $A^\dagger$ and $\delta(E_f-E_i+eV)$. The static current is $I_0(V)=e[\Gamma_\to(V)-\Gamma_\leftarrow(V)]$.

\textbf{Q.} A superconductor can also transfer pairs. Where are they?

\textbf{A.} I take L to be normal. States reached by $A$ and $A^\dagger$ then differ in $N_L$ and are orthogonal, so they do not interfere at this order. Pair transfer into a superconducting R appears at higher order and is estimated below.

\textbf{Q.} Now switch on the oscillation. The squared amplitude should be full of interference terms.

\textbf{A.} Expand the periodic phase in a Fourier series, whose coefficients are the Bessel functions:
\begin{equation}
e^{-i\alpha\sin x}=\sum_nJ_n(\alpha)e^{-inx},\qquad
J_n(\alpha)=\frac1{2\pi}\int_0^{2\pi}e^{inx-i\alpha\sin x}dx .
\end{equation}
They are real, since $x\to-x$ turns the integral into its complex conjugate. Define
$K(\tau)=\sum_{if}p_i|A_{fi}|^2e^{i(E_f-E_i-eV_0)\tau/\hbar}$. The forward transfer probability is
\begin{equation}
\frac1{\hbar^2}\sum_{nm}J_nJ_m\int_0^t\!\!\int_0^t K(t'-t'')\,e^{-in\omega(t'-t'')}e^{-i(n-m)\omega t''}dt'dt'' .
\end{equation}
For continuous spectra I assume that $K$ decays fast enough for the integral over $t'-t''$ to converge. The remaining integral over $t''$ grows as $t$ for $n=m$, but oscillates and stays bounded for $n\ne m$. Division by $t$ removes the interference terms at long times. Each diagonal term is a static rate with $eV_0$ replaced by $eV_0+n\hbar\omega$, so the mean forward rate is $\sum_nJ_n^2\Gamma_\to(V_0+n\delta)$.

For the reverse process the phase is $e^{+i\alpha\sin\omega t}=\sum_nJ_ne^{in\omega t}$. Its energy condition is $E_f-E_i+eV_0+n\hbar\omega=0$, which is that of $\Gamma_\leftarrow(V_0+n\delta)$, again with weight $J_n^2$. Subtraction gives the Tien--Gordon current
\begin{equation}
\boxed{\,I=\sum_{n=-\infty}^{\infty}J_n^2(\alpha)\,I_0(V_0+n\delta)\,}
\end{equation}

\textbf{Q.} You discarded terms and took a long-time limit. Does a system propagated with the full $H(t)$ agree?

\textbf{A.} Take two bands of 160 levels between $-5$ and $5$, with $\hbar=e=1$ and $kT=0.1$. Couple levels $\epsilon_l$ and $\epsilon_r$ by $3\times10^{-5}e^{0.1\epsilon_l}\epsilon_r/\sqrt{\epsilon_r^2+0.25}$, and set $\omega=0.8$, $V_0=0.5$, $\alpha=1.2$. The flow was averaged over six periods, after three periods of settling. In units of the static flow at $V_0$, the driven system gives 1.8109. The Bessel-weighted sum of separately propagated static flows gives 1.8115. Your cycle average gives 2.0256, about 12\% above the sum.

\textbf{Q.} Who pays for the extra energy $n\hbar\omega$?

\textbf{A.} The ac source. A forward event in sideband $n$ raises the energy of $H_0$ by $eV_0+n\hbar\omega$, and a reverse event lowers it by the same amount. The total power is therefore $\sum_n(V_0+n\delta)J_n^2I_0(V_0+n\delta)$. The dc source supplies $V_0I$, which leaves
\begin{equation}
P=\sum_n n\delta\,J_n^2(\alpha)I_0(V_0+n\delta)
\end{equation}
for the ac source. In the same two-band system, the ratio of propagated energy flow to the total sideband sum is 0.9993.

\section{Small photon energy}

\textbf{Q.} My cycle average works at audio frequencies. How does a sum over discrete voltages become a continuous average?

\textbf{A.} Consider one component $e^{ikV}$ of the static curve. The sum then needs $S(\phi)=\sum_nJ_n^2e^{in\phi}$ at $\phi=k\delta$. Multiply $e^{-i\alpha\sin x}$ by the complex conjugate of the same function at $x+\phi$, and average over $x$. Unequal Fourier indices drop out:
\begin{align}
S(\phi)&=\left\langle e^{i\alpha[\sin(x+\phi)-\sin x]}\right\rangle_x\nonumber\\
&=\left\langle e^{2i\alpha\sin(\phi/2)\cos(x+\phi/2)}\right\rangle_x
=J_0\!\left(2\alpha\sin\frac{\phi}{2}\right).
\end{align}
The last step uses $J_0(z)=\langle e^{iz\cos\theta}\rangle$, which is the $n=0$ integral with its angle shifted by a quarter turn. Since $\alpha=V_{ac}/\delta$,
\begin{equation}
S(k\delta)=J_0\!\left(\frac{2V_{ac}}{\delta}\sin\frac{k\delta}{2}\right)
\longrightarrow J_0(kV_{ac})=\left\langle e^{ikV_{ac}\cos\theta}\right\rangle
\end{equation}
as $\delta\to0$ at fixed $V_{ac}$. Multiplying by $e^{ikV_0}$ and adding the components gives
\begin{equation}
I\longrightarrow I_{cl}=\frac1{2\pi}\int_0^{2\pi}I_0(V_0+V_{ac}\cos\theta)\,d\theta .
\end{equation}

\textbf{Q.} A current that grows with voltage has no ordinary Fourier transform.

\textbf{A.} Split off its ohmic part $GV$. Since $S(0)=1$ and $S'(0)=0$, we have $\sum_nJ_n^2=1$ and $\sum_nnJ_n^2=0$. The ohmic part therefore contributes $GV_0$ both in the sum and in the cycle average. I assume that the remainder has an absolutely integrable transform. Because $|J_0|\le1$, the limit may then be taken under the integral over $k$.

\textbf{Q.} Is large $\alpha$, meaning many photons, sufficient?

\textbf{A.} No. Expand at small $\delta$:
\begin{align}
\frac{2V_{ac}}{\delta}\sin\frac{k\delta}{2}&=kV_{ac}-\frac{k^3\delta^2V_{ac}}{24}+O(\delta^4),\\
S(k\delta)&=J_0(kV_{ac})-\frac{k^3\delta^2V_{ac}}{24}J_0'(kV_{ac})+O(\delta^4).
\end{align}
Now $kV_{ac}J_0'(kV_{ac})=V_{ac}\,\partial J_0(kV_{ac})/\partial V_{ac}$, and $-k^2$ represents $\partial^2/\partial V_0^2$. For a smooth curve,
\begin{equation}
I=I_{cl}+\frac{\delta^2}{24}V_{ac}\frac{\partial}{\partial V_{ac}}\frac{\partial^2I_{cl}}{\partial V_0^2}+O(\delta^4).
\end{equation}
If $I_0$ bends over a voltage $v_c$, the relevant $k$ is of order $1/v_c$. The expansion is safe when $\delta\ll v_c$ and also $\delta^2V_{ac}\ll v_c^3$. The second condition matters when an end $V_0\pm V_{ac}$ of the voltage swing lies at the bend, where $I_{cl}$ still varies over $v_c$. If that end stays at the bend while $V_{ac}$ grows at fixed $\delta$, then $\alpha$ rises, but the correction also grows relative to the nonlinear part of the current. When the bend lies well inside the swing, the cycle average smooths it and the second condition can be relaxed.

\textbf{Q.} Where is ordinary square-law rectification?

\textbf{A.} At small $V_{ac}$. Expanding the exponential in the definition of $J_n$ gives $J_{\pm1}\simeq\pm\alpha/2$. Hence $J_{\pm1}^2\simeq\alpha^2/4$, and normalization gives $J_0^2\simeq1-\alpha^2/2$. With $I_\pm=I_0(V_0\pm\delta)$, the rectified current $\Delta I=I-I_0(V_0)$ and the absorbed power are
\begin{align}
\Delta I&\simeq\frac{V_{ac}^2}{4}\,\frac{I_+-2I_0(V_0)+I_-}{\delta^2},&
P&\simeq\frac{V_{ac}^2}{4\delta}(I_+-I_-).
\end{align}
For $\delta\to0$ the second difference becomes a derivative, and $\Delta I\to V_{ac}^2I_0''/4$. Likewise $P\to V_{ac}^2I_0'/2$. The responsivity is
\begin{equation}
\frac{\Delta I}{P}=\frac1\delta\,\frac{I_+-2I_0(V_0)+I_-}{I_+-I_-}\longrightarrow\frac{I_0''}{2I_0'} .
\end{equation}
In the opposite case, with $I_+$ far above $I_0(V_0)$ and $|I_-|$, it approaches $1/\delta=e/\hbar\omega$: one electron per absorbed photon.

\section{A superconductor--semiconductor contact}

\textbf{Q.} Which metal--semiconductor contact bends sharply enough to show this?

\textbf{A.} A super-Schottky contact, here lead on heavily doped p-type GaAs. L is the normal semiconductor and R the superconductor. With constant matrix elements, the two quasiparticle branches at each energy have electron weights that add to one. This leaves the superconducting density of states:
\begin{equation}
I_0=\frac1{eR_n}\int_{|E|>\Delta}\frac{|E|\,dE}{\sqrt{E^2-\Delta^2}}\,[f(E-eV)-f(E)],
\end{equation}
where $f$ is the Fermi function and $R_n$ the normal resistance. For negative energies, $f(-E-eV)-f(-E)=f(E)-f(E+eV)$. Adding this to the positive side cancels $f(E)$. With $q=\sqrt{E^2-\Delta^2}$ and $dq=E\,dE/q$,
\begin{equation}
I_0=\frac1{eR_n}\int_0^\infty dq\,[f(E-eV)-f(E+eV)].
\end{equation}
Well below the gap both Fermi functions are Boltzmann factors. Their difference is $2e^{-E/kT}\sinh(eV/kT)$, so $I_0\propto\sinh(eV/kT)$.

\textbf{Q.} Does the photon sum close for that law?

\textbf{A.} Yes, while the contributing voltages stay well below the gap. The sum needs $S(\phi)$ at $\phi=\mp i\hbar\omega/kT$, which is allowed because $J_n^2$ falls faster than any exponential in $|n|$. Both signs give
\begin{equation}
I=I_0(V_0)\,\mathcal I_0\!\left(2\alpha\sinh\frac{\hbar\omega}{2kT}\right),\qquad
\mathcal I_0(z)=J_0(iz)=\langle e^{z\cos\theta}\rangle .
\end{equation}
For $\hbar\omega\ll kT$ the argument becomes $eV_{ac}/kT$, the classical result. At 1 K, 0.5 mV bias, 0.1 mV amplitude and 20 GHz, the full sum gives $I/I_0=1.3975$ and the closed form 1.3977. The classical factor is 1.3661.

\textbf{Q.} Take a case where a photon reaches the gap, and show the arithmetic.

\textbf{A.} Use $\Delta=1.3$ meV, $T=1$ K, $R_n=200\ \Omega$, $V_0=1.0$ mV, $V_{ac}=0.1$ mV and 100 GHz. Then $\delta=0.4136$ mV and $\alpha=0.1/0.4136=0.242$. One photon lifts the effective voltage to 1.414 mV, where the static current is 2549 nA instead of 64.7 nA. The sidebands $n=-1,0,1,2$ contribute
\begin{equation}
I=0.008+62.844+36.719+0.337=99.91\ {\rm nA}.
\end{equation}
The rectified current is $99.91-64.72=35.2$ nA. Using $1\ {\rm mV\,nA}=1$ pW, the absorbed power is
\begin{equation}
P=0.4136\,(36.719-0.008+2\times0.337)=15.5\ {\rm pW}.
\end{equation}
The ratio is 2276 A/W, against 2418 A/W for one electron per photon. The small-signal value is 2296 A/W.

The classical $I_0''/(2I_0')$ is about 5600 A/W. It lies below $e/(2kT)=5802$ A/W because the bias is about $3.5kT/e$ below the gap voltage, where the Boltzmann form is no longer accurate.

\textbf{Q.} The classical responsivity is higher, so does the classical theory predict more current?

\textbf{A.} Not at fixed voltage amplitude. It predicts 21.7 nA, less than 35.2 nA. The photon step raises the absorbed power by a larger factor than the current, so the responsivity falls. With $V_0$ and $V_{ac}$ held fixed, the ratio of photon-assisted to classical rectified current is:
\begin{center}
\begin{tabular}{lcccccc}
GHz & 5 & 10 & 20 & 50 & 100 & 200\\
Ratio & 1.003 & 1.013 & 1.051 & 1.28 & 1.62 & 1.05
\end{tabular}
\end{center}
At 5 GHz the excess is 0.0717 nA, and the $\delta^2$ formula gives 0.0718 nA.

\textbf{Q.} Then the contact is nearly classical again at 200 GHz.

\textbf{A.} The near-unit ratio there is a crossing. Doubling $\delta$ divides the small-signal prefactor by four, while $I_+$ rises from 2549 to 6361 nA. The small-signal formula thus multiplies the rectified current by
\begin{equation}
\frac14\,\frac{6361-2(64.7)}{2549-2(64.7)+0.5}=0.64,
\end{equation}
in line with the fall from 35.2 to 22.7 nA. The photon energy is then $9.6kT$, far outside the classical regime.

\textbf{Q.} Would a real contact deliver 2276 A/W?

\textbf{A.} Not per watt sent into the whole device. I take rough typical values: doping $10^{19}$ cm$^{-3}$, barrier 0.5 eV, mobility 100 cm$^2$/Vs and area 10 $\mu$m$^2$. The depletion capacitance is then 131 fF (the carrier tail at the depletion edge and the low-temperature permittivity shift it by 1--2\%), with a reactance of 12 $\Omega$ at 100 GHz. Its current dissipates 296 pW in a series resistance of 8.7 $\Omega$. About 5\% of the ac power reaches the junction, which leaves $35.2/(15.5+296)$ nA/pW, or about 110 A/W. This makes 100 GHz a demanding choice for such a contact. The loss leaves the tunnelling formula intact, since $V_{ac}$ is the junction voltage. The assumption of stationary populations at 1 K is less secure. If the holes cool by conduction alone, and the smaller heat carried by the tunnelling electrons is neglected, the microwave current heats them to about 1.05 K. At that temperature the static current at $V_0$ is 79 nA instead of 65 nA, while the photon-assisted part changes by only about 1\%. Switching the microwaves on would then change the measured current by about 49 nA, of which 14 nA is due to heating.

\textbf{Q.} And the lowest-order treatment of tunnelling?

\textbf{A.} A ballistic estimate of the omitted pair current, made for zero temperature, is 1.4 nA, or 2.2\% of the dark current. It scales with the barrier transmission, taken here from the WKB exponent without its prefactor, so it is good only to a factor of a few. At 1 K the same model gives 1.9 nA. The resistance of 200 $\Omega$ is a separate input: counting only light-hole channels, this barrier would give about 1000 $\Omega$, and a barrier open enough to give about 200 $\Omega$ would raise the pair share to 7--8\%. The hole mean free path (about 4 nm) and the dopant spacing (about 5 nm) are both shorter than the 8.7 nm depletion width, so a ballistic, uniform barrier is itself an idealization, and disorder could change the estimate further. The barrier transmission varies by about 5\% over the energy $e(V_0+\delta)$. A voltage acts on the band bending instead, to which this barrier is about half as sensitive, so 0.1 mV changes the transmission by about 0.2\%. The product of angular frequency and barrier traversal time is 0.007, so a barrier that did follow the drive would do so nearly adiabatically. The dark current is more fragile: a gap broadening of only about 1 $\mu$eV would add roughly 10\% to it. The remaining inputs and estimates are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
A. Exact dynamics, flow / static flow at V0 (dimensionless)
photon energy 0.8, V0 0.5, alpha 1.2, kT 0.1 (model units)
driven system, propagated : 1.8109
Bessel-weighted static sum: 1.8115
classical cycle average   : 2.0256
energy flow, propagated / sideband sum: 0.9993
B. Lead on p-type GaAs, rough typical values
gap 1.3 meV, T 1.0 K, kT 0.08617 meV, normal resistance 200 ohm
V0 1.0 mV, Vac 0.1 mV, frequency 100 GHz
photon voltage 0.4136 mV, alpha 0.2418
n, weight J_n^2, shifted voltage (mV), static current (nA), product (nA)
-2  5.289e-05    0.1729       0.0044      0.0000
-1  1.440e-02    0.5864       0.5443      0.0078
 0  9.711e-01    1.0000      64.7151     62.8439
 1  1.440e-02    1.4136    2549.1768     36.7192
 2  5.289e-05    1.8271    6361.0793      0.3365
mean current 99.908 nA, dark 64.715 nA, rectified 35.193 nA
absorbed ac power 15.462 pW
responsivity at this amplitude 2276 A/W
small-signal responsivity 2296 A/W
one electron per photon, e/(hbar w): 2418 A/W
classical I0''/(2 I0') 5554 A/W; e/(2kT) 5802 A/W
classical rectified current 21.742 nA
frequency (GHz), photon voltage/(kT/e), rectified (nA), ratio to classical
   5   0.2400    21.8135    1.0033
  10   0.4799    22.0270    1.0131
  20   0.9598    22.8571    1.0513
  50   2.3996    27.8834    1.2825
 100   4.7992    35.1931    1.6187
 200   9.5985    22.7265    1.0453
5 GHz: excess over classical 0.07174 nA, formula 0.07182 nA
0.5 mV, 20 GHz: I/I0 sum 1.39752, closed form 1.39768
  same, classical Bessel factor 1.36608
C. Neglected effects, rough estimates
doping 1e+19 cm^-3, barrier 0.5 eV, area 10 um2
permittivity 12.9, masses: tunnel 0.08, heavy hole 0.5
mobility 100 cm2/Vs, hole Fermi energy 33.9 meV
depletion width 8.72 nm, WKB transparency 4.37e-04
resistance if all channels were that open 84 ohm
pair (Andreev) current 1.447 nA = 2.2 % of dark
transmission change over V0+photon 5.0 %
frequency x traversal time 0.0074
capacitance 131 fF, reactance 12.2 ohm
series resistance 8.7 ohm, power lost there 295.9 pW
share of ac power reaching the junction 5.0 %
hole temperature, no phonon cooling 1.052 K
  then dark current 78.53 nA, rectified 34.86 nA
gap broadening that adds 10 % to dark current 1.08 ueV
\end{verbatim}
